# Mirror symmetry and switching polarity in spin-orbit-torque devices: a program that tests the result

```python
# Result under test: for a perpendicular magnet with current J along x and
# bias field Bx along x, the polarity written by a pulse is odd in J and odd
# in Bx. It follows from the mirrors x -> -x and y -> -y of the device.
# Symbols: m unit magnetization, B applied field (mT), BK anisotropy field,
# CHI damping-like field per current density, ALPHA Gilbert damping,
# J current density in 1e11 A/m^2, time in ns, film normal along z.
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import solve_ivp

GAMMA = physical_constants['electron gyromag. ratio'][0] * 1e-12  # rad/(ns mT)
BK, BX, ALPHA, CHI = 200.0, 40.0, 0.5, 6.0
J_WRITE, J_TILT, TILT_DEG = 14.0, 30.0, 10.0
T_PULSE, T_REST = 2.0, 6.0
X, Y, Z = np.eye(3)


def cross(a, b):
    return np.array([a[1]*b[2] - a[2]*b[1],
                     a[2]*b[0] - a[0]*b[2],
                     a[0]*b[1] - a[1]*b[0]])


def rate(m, J, B, axis=Z, field_like=0.0):
    """Time derivative of m from the Landau-Lifshitz-Gilbert equation."""
    total = (B + BK*np.dot(m, axis)*axis + CHI*J*cross(m, Y)
             + field_like*CHI*J*Y)
    torque = cross(m, total)
    return -GAMMA/(1 + ALPHA**2)*(torque + ALPHA*cross(m, torque))


def evolve(m, J, B, duration, axis=Z):
    sol = solve_ivp(lambda t, u: rate(u, J, B, axis), (0, duration), m,
                    rtol=1e-8, atol=1e-10)
    assert sol.success
    end = sol.y[:, -1]
    return end/np.sqrt(np.dot(end, end))


def stored_state(s, B, axis=Z):
    """Rest state for B perpendicular to the easy axis."""
    h = B/BK
    return h + s*np.sqrt(1 - np.dot(h, h))*axis


def write(s, J, B, axis=Z):
    """Return mz at the end of the pulse and after relaxation."""
    during = evolve(stored_state(s, B, axis), J, B, T_PULSE, axis)
    after = evolve(during, 0.0, B, T_REST, axis)
    return during[2], after[2]


# Axial rule from the magnetic field of a wire and of its mirror image
phi = np.linspace(0, 2*np.pi, 401)
wire = np.array([np.cos(phi), 0.7*np.sin(phi) + 0.2*np.cos(2*phi),
                 0.3*np.sin(phi) + 0.2*np.sin(3*phi)]).T
point = np.array([0.3, 0.2, 1.1])


def wire_field(path, place):
    step = np.diff(path, axis=0)
    sep = place - 0.5*(path[1:] + path[:-1])
    dist = np.linalg.norm(sep, axis=1)
    return np.sum(np.cross(step, sep)/dist[:, None]**3, axis=0)


mirrors = {'x': np.diag([-1.0, 1.0, 1.0]), 'y': np.diag([1.0, -1.0, 1.0])}
b_wire = wire_field(wire, point)
print('wire field, arbitrary units:', np.round(b_wire, 4))
for name, R in mirrors.items():
    b_image = wire_field(wire @ R, R @ point)
    assert np.allclose(b_image, np.linalg.det(R)*R @ b_wire, atol=1e-12)
    print(f'field of wire mirrored {name} -> -{name}:', np.round(b_image, 4))

# Equation of motion under both mirrors, including a field-like torque
rng = np.random.default_rng(4)


def mirror_error(R, axis):
    axial = np.linalg.det(R)*R
    worst = 0.0
    for _ in range(50):
        m = rng.normal(size=3)
        m /= np.linalg.norm(m)
        B, J = 50*rng.normal(size=3), 10*rng.normal()
        image = rate(axial @ m, R[0, 0]*J, axial @ B, axis, 0.4)
        direct = axial @ rate(m, J, B, axis, 0.4)
        worst = max(worst, np.max(np.abs(image - direct)))
    return worst


tilt = np.radians(TILT_DEG)
axis_x = np.array([np.sin(tilt), 0.0, np.cos(tilt)])
axis_y = np.array([0.0, np.sin(tilt), np.cos(tilt)])
for R in mirrors.values():
    assert mirror_error(R, Z) < 1e-10
assert mirror_error(mirrors['y'], axis_x) < 1e-10
broken = mirror_error(mirrors['y'], axis_y)
assert broken > 1.0
print(f'mirror y violation, axis tilted to y: {broken:.2f} rad/ns')

print(f'BK = {BK:.0f} mT, |Bx| = {BX:.0f} mT, damping = {ALPHA}')
print(f'CHI = {CHI:.0f} mT per 1e11 A/m^2, |J| = {J_WRITE:.0f}e11 A/m^2')
print(f'damping-like field = {CHI*J_WRITE:.1f} mT')
print(f'pulse = {T_PULSE:.0f} ns, relaxation = {T_REST:.0f} ns')
print(f'gyromagnetic ratio = {GAMMA:.5f} rad/(ns mT)')

# Direction of the vertical motion when m lies along the bias field
predicted = ALPHA*GAMMA*CHI*J_WRITE/(1 + ALPHA**2)
for sj in (1, -1):
    for sb in (1, -1):
        vertical = rate(sb*X, sj*J_WRITE, sb*BX*X)[2]
        assert abs(vertical - sj*sb*predicted) < 1e-10
print(f'|dmz/dt| with m along the bias = {predicted:.3f} per ns')

# Complete polarity table from full trajectories
print('final mz from the up start and from the down start:')
for sj in (1, -1):
    for sb in (1, -1):
        finals = [write(s, sj*J_WRITE, sb*BX*X)[1] for s in (1, -1)]
        expected = sj*sb*np.sqrt(1 - (BX/BK)**2)
        assert np.allclose(finals, expected, atol=1e-3)
        print(f'  J sign {sj:+d}, Bx sign {sb:+d}: '
              f'{finals[0]:+.4f}, {finals[1]:+.4f}')

# Drives that keep the mirror y -> -y cannot write one common state
symmetric_cases = [('no bias', J_WRITE, 0*X, Z),
                   ('transverse bias 40 mT', J_WRITE, BX*Y, Z),
                   ('axis tilted to x, no bias', J_TILT, 0*X, axis_x)]
for label, J, B, axis in symmetric_cases:
    up, down = write(1, J, B, axis), write(-1, J, B, axis)
    assert abs(up[1] + down[1]) < 1e-6 and abs(up[1]) > 0.9
    print(f'{label}, J = {J:.0f}e11 A/m^2:')
    print(f'  mz at pulse end, up/down start: {up[0]:+.2e}, {down[0]:+.2e}')
    print(f'  final mz, up/down start: {up[1]:+.4f}, {down[1]:+.4f}')

# A tilt toward y breaks that mirror and allows writing without bias
print(f'axis tilted {TILT_DEG:.0f} deg to y, no bias, |J| = {J_TILT:.0f}e11 A/m^2:')
for sj in (1, -1):
    finals = [write(s, sj*J_TILT, 0*X, axis_y)[1] for s in (1, -1)]
    assert np.allclose(finals, sj*np.cos(tilt), atol=1e-3)
    print(f'  J sign {sj:+d}, final mz: {finals[0]:+.4f}, {finals[1]:+.4f}')

# Loss of the down state under a slowly raised current
h = BX/BK
c = (h + np.sqrt(h*h + 8))/4
threshold = BK*np.sqrt(1 - c*c)*(c - h)
m = stored_state(-1, BX*X)
observed = None
for damping_like in np.arange(1.0, 100.0, 1.0):
    m = evolve(m, damping_like/CHI, BX*X, 1.0)
    if m[2] > 0:
        observed = damping_like
        break
# Steps of 1 mT and slow escape near the threshold limit the resolution
assert observed is not None and -1.5 < observed - threshold < 3.0
print(f'h = {h:.2f}, cos(theta) at threshold = {c:.4f}')
print(f'threshold damping-like field, formula = {threshold:.2f} mT')
print(f'threshold current density = {threshold/CHI:.2f}e11 A/m^2')
print(f'staircase run: mz turns positive at the {observed:.0f} mT step')

print('all assertions hold')
```

Printed output:

```
wire field, arbitrary units: [0.2517 0.6439 1.3778]
field of wire mirrored x -> -x: [ 0.2517 -0.6439 -1.3778]
field of wire mirrored y -> -y: [-0.2517  0.6439 -1.3778]
mirror y violation, axis tilted to y: 9.58 rad/ns
BK = 200 mT, |Bx| = 40 mT, damping = 0.5
CHI = 6 mT per 1e11 A/m^2, |J| = 14e11 A/m^2
damping-like field = 84.0 mT
pulse = 2 ns, relaxation = 6 ns
gyromagnetic ratio = 0.17609 rad/(ns mT)
|dmz/dt| with m along the bias = 5.916 per ns
final mz from the up start and from the down start:
  J sign +1, Bx sign +1: +0.9798, +0.9798
  J sign +1, Bx sign -1: -0.9798, -0.9798
  J sign -1, Bx sign +1: -0.9798, -0.9798
  J sign -1, Bx sign -1: +0.9798, +0.9798
no bias, J = 14e11 A/m^2:
  mz at pulse end, up/down start: +8.78e-01, -8.78e-01
  final mz, up/down start: +1.0000, -1.0000
transverse bias 40 mT, J = 14e11 A/m^2:
  mz at pulse end, up/down start: +8.48e-01, -8.48e-01
  final mz, up/down start: +0.9798, -0.9798
axis tilted to x, no bias, J = 30e11 A/m^2:
  mz at pulse end, up/down start: +2.37e-12, -2.37e-12
  final mz, up/down start: -0.9848, +0.9848
axis tilted 10 deg to y, no bias, |J| = 30e11 A/m^2:
  J sign +1, final mz: +0.9848, +0.9848
  J sign -1, final mz: -0.9848, -0.9848
h = 0.20, cos(theta) at threshold = 0.7589
threshold damping-like field, formula = 72.79 mT
threshold current density = 12.13e11 A/m^2
staircase run: mz turns positive at the 74 mT step
all assertions hold
```
